# Conserved exterior harmonic moments in planar Laplacian growth without line tension: a numerical check

```python
# RESULT UNDER TEST: a planar island grows with edge speed V = Omega*D*dc/dn,
# where c is harmonic outside, zero on the edge and logarithmic far away.
# Then M_k = (1/pi) * integral over the outside of z**(-k) dA is constant for
# every k >= 1, while the island area grows at the constant rate Omega*Q.
# Symbols: R(theta) edge radius, z complex position, Omega area per formula
# unit, D adatom diffusivity, Q adatoms captured per second.
# In the dimensionless tests Omega = D = 1.
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

N_ANGLE, N_MODE = 200, 50
theta = 2 * np.pi * np.arange(N_ANGLE) / N_ANGLE
orders = np.arange(1, 7)


def angle_derivative(values):
    n = len(values)
    wave = np.fft.fftfreq(n, 1.0 / n)
    wave[n // 2] = 0.0
    return np.fft.ifft(1j * wave * np.fft.fft(values)).real


def outside_moment(R, k):
    """Area definition, radial integral done analytically on each ray."""
    radial = -np.log(R) if k == 2 else R ** (2.0 - k) / (k - 2.0)
    return 2 * np.mean(radial * np.exp(-1j * k * theta))


def all_moments(R):
    return np.array([outside_moment(R, k) for k in orders])


def area_of(R):
    return np.pi * np.mean(R ** 2)


def edge_motion(R, feed, edge_value=0.0, far_order=0, far_amp=0.0,
                deposition=0.0):
    """Solve the outside field by collocation; return dR/dt on fixed rays."""
    z = R * np.exp(1j * theta)
    k = np.arange(1, N_MODE + 1)
    basis = (np.mean(R) / z)[:, None] ** k
    known = (feed / (2 * np.pi) * np.log(R)
             + np.real(far_amp * z ** far_order) - deposition * R ** 2 / 4)
    matrix = np.column_stack([np.ones(N_ANGLE), basis.real, basis.imag])
    x = np.linalg.lstsq(matrix, edge_value - known, rcond=None)[0]
    b = x[1:N_MODE + 1] - 1j * x[N_MODE + 1:]
    slope = (feed / (2 * np.pi * z) - (basis @ (k * b)) / z
             + far_order * far_amp * z ** (far_order - 1.0)
             - deposition * np.conj(z) / 2)
    polar = slope * np.exp(1j * theta)
    return polar.real + polar.imag * angle_derivative(R) / R


def evolve(R, feed, duration, steps):
    dt = duration / steps
    for _ in range(steps):
        v1 = edge_motion(R, feed)
        v2 = edge_motion(R + dt * v1 / 2, feed)
        v3 = edge_motion(R + dt * v2 / 2, feed)
        v4 = edge_motion(R + dt * v3, feed)
        R = R + dt * (v1 + 2 * v2 + 2 * v3 + v4) / 6
    return R


def moment_rates(R, speed):
    h = 1e-5
    return (all_moments(R + h * speed) - all_moments(R - h * speed)) / (2 * h)


def show(label, value, unit="", fmt=".5g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# --- Conservation for an irregular island, by direct evolution ---
R_start = (1 + 0.02 * np.cos(theta) + 0.03 * np.cos(2 * theta - 0.7)
           + 0.03 * np.cos(3 * theta + 0.4))
area_start = area_of(R_start)
R_end = evolve(R_start, 1.0, 0.4 * area_start, 60)
M_start, M_end = all_moments(R_start), all_moments(R_end)
drift = np.max(np.abs(M_end - M_start))
area_error = abs(area_of(R_end) - 1.4 * area_start)
inside_start = 0.5 * np.mean(R_start ** 4 * np.exp(2j * theta))
inside_end = 0.5 * np.mean(R_end ** 4 * np.exp(2j * theta))
assert drift < 1e-6 and area_error < 1e-6
assert np.min(np.abs(M_start[:3])) > 0.01
assert abs(inside_end - inside_start) > 0.01
print("Dimensionless test, irregular island")
show("area at start", area_start)
show("area at end", area_of(R_end))
for k in (1, 2, 3):
    show(f"|M_{k}| at start", abs(M_start[k - 1]), fmt=".7f")
    show(f"|M_{k}| at end", abs(M_end[k - 1]), fmt=".7f")
show("largest drift of M_1 to M_6", drift, fmt=".1e")
show("inside moment of z^2, start", abs(inside_start))
show("inside moment of z^2, end", abs(inside_end))

# --- Three ways to break conservation, each with a predicted rate ---
g = 0.10 + 0.05j
rates = moment_rates(R_start, edge_motion(R_start, 1.0, far_order=3,
                                         far_amp=g))
expected = np.where(orders == 3, -2 * 3 * g, 0)
error_far = np.max(np.abs(rates - expected))
assert error_far < 1e-5

F_test = 0.3
rates = moment_rates(R_start, edge_motion(R_start, 1.0, deposition=F_test))
error_dep = np.max(np.abs(rates + F_test * M_start))
assert error_dep < 1e-5

R1 = angle_derivative(R_start)
R2 = angle_derivative(R1)
curv = ((R_start ** 2 + 2 * R1 ** 2 - R_start * R2)
        / (R_start ** 2 + R1 ** 2) ** 1.5)
rates = moment_rates(R_start, edge_motion(R_start, 1.0,
                                         edge_value=0.1 * curv))


def edge_value_rate(u, z, z_theta, k):
    """Moment rate caused by a nonzero edge value; u includes Omega*D."""
    return -2j * k * np.mean(u * z ** (-k - 1.0) * z_theta)


z_edge = R_start * np.exp(1j * theta)
z_edge_theta = (R1 + 1j * R_start) * np.exp(1j * theta)
expected = np.array([edge_value_rate(0.1 * curv, z_edge, z_edge_theta, k)
                     for k in orders])
error_edge = np.max(np.abs(rates - expected))
assert error_edge < 1e-5 and np.max(np.abs(expected)) > 0.01
show("rate error, uneven far field", error_far, fmt=".1e")
show("rate error, deposition", error_dep, fmt=".1e")
show("rate error, line tension", error_edge, fmt=".1e")

# --- Fourfold solution z = r*w + m*r**3*w**(-3), small amplitude ---
w_ray = np.exp(1j * theta)


def radius_for_area(area, m):
    r_cusp = 1 / np.sqrt(3 * m)
    return brentq(lambda r: np.pi * (r ** 2 - 3 * m ** 2 * r ** 6) - area,
                  1e-6 * r_cusp, r_cusp, xtol=1e-13, rtol=1e-14)


m_test = 0.02
ray_radius = np.empty(N_ANGLE)
for i, angle in enumerate(theta):
    # Locate the map parameter whose point lies on the given ray.
    s = brentq(lambda q: np.imag((np.exp(1j * q)
               + m_test * np.exp(-3j * q)) * np.exp(-1j * angle)),
               angle - 0.2, angle + 0.2, xtol=1e-14)
    ray_radius[i] = abs(np.exp(1j * s) + m_test * np.exp(-3j * s))
area4 = area_of(ray_radius)
assert abs(area4 - np.pi * (1 - 3 * m_test ** 2)) < 1e-10
R4 = evolve(ray_radius, 1.0, 0.5 * area4, 60)
r4 = radius_for_area(1.5 * area4, m_test)
error4 = max(abs(R4[0] - (r4 + m_test * r4 ** 3)),
             abs(R4[N_ANGLE // 8] - (r4 - m_test * r4 ** 3)))
assert error4 < 1e-5
show("fourfold solution, radius error", error4, fmt=".1e")

# --- Example: rough TiN(001) values; lengths nm, energies eV, times s ---
T = 1000.0
kT = constants.k * T / constants.e
lattice = 0.42
Omega = lattice ** 2 / 2
hop = lattice / np.sqrt(2)
hop_rate = 1e13
barrier = 1.0
D = hop_rate * hop ** 2 / 4 * np.exp(-barrier / kT)
step_energy = 2.0
capillary_length = step_energy * Omega / kT
layer_rate = 0.1
capture = 500.0
r0, a0 = 50.0, 5.0
m = a0 / r0 ** 3
area_rate = layer_rate * np.pi * capture ** 2
A0 = np.pi * (r0 ** 2 - 3 * a0 ** 2)
r_cusp = 1 / np.sqrt(3 * m)
A_cusp = 2 * np.pi * r_cusp ** 2 / 3
best = minimize_scalar(lambda r: -np.pi * (r ** 2 - 3 * m ** 2 * r ** 6),
                       bounds=(r0, 2 * r_cusp), method="bounded")
assert abs(-best.fun / A_cusp - 1) < 1e-8
t_cusp = (A_cusp - A0) / area_rate
t_end = 0.5 * t_cusp
A_end = A0 + area_rate * t_end
r_end = radius_for_area(A_end, m)
grid = 2 * np.pi * np.arange(512) / 512
w = np.exp(1j * grid)


def outline(r, amplitude):
    z = r * w + amplitude * w ** -3
    z1 = 1j * (r * w - 3 * amplitude * w ** -3)
    z2 = -(r * w + 9 * amplitude * w ** -3)
    kappa = np.imag(np.conj(z1) * z2) / np.abs(z1) ** 3
    return z, z1, kappa


assert np.min(np.abs(outline(r_cusp, m * r_cusp ** 3)[1])) < 1e-9 * r_cusp

# Full-amplitude check: finite-difference edge motion gives the same flux.
dt = 1e-5 * t_cusp
z_plus = outline(radius_for_area(A_end + area_rate * dt, m),
                 m * radius_for_area(A_end + area_rate * dt, m) ** 3)[0]
z_minus = outline(radius_for_area(A_end - area_rate * dt, m),
                  m * radius_for_area(A_end - area_rate * dt, m) ** 3)[0]
z, z1, kappa_end = outline(r_end, m * r_end ** 3)
flux = np.real((z_plus - z_minus) / (2 * dt) * np.conj(-1j * z1))
assert np.max(np.abs(flux / (area_rate / (2 * np.pi)) - 1)) < 1e-5


def outline_moment(z, z1, k):
    ray = np.abs(z) ** (2.0 - k) / (k - 2.0)
    return 2 * np.mean(ray * np.exp(-1j * k * np.angle(z)) * np.imag(z1 / z))


z_0, z1_0, kappa_0 = outline(r0, a0)
M4_0 = outline_moment(z_0, z1_0, 4).real
M4_end = outline_moment(z, z1, 4).real
assert abs(M4_0 / (-m) - 1) < 1e-9 and abs(M4_end / (-m) - 1) < 1e-9
for k in (3, 5, 6, 8, 12):
    assert abs(outline_moment(z, z1, k)) * r_end ** (k - 2) < 1e-9


# --- Relative changes of M_4 due to effects outside the ideal model ---
def relative_rates(r, amplitude):
    """Per unit: attachment, directional attachment, tension, edge diffusion."""
    z, z1, kappa = outline(r, amplitude)
    metric = np.abs(z1)
    speed = area_rate / (2 * np.pi * metric)
    direction = np.cos(4 * np.angle(-1j * z1))
    k_ss = angle_derivative(angle_derivative(kappa) / metric) / metric
    base = -amplitude / r ** 3
    values = [edge_value_rate(speed, z, z1, 4),
              edge_value_rate(speed * direction, z, z1, 4),
              edge_value_rate(kappa, z, z1, 4),
              -2 * np.mean(k_ss * metric * z ** -4.0)]
    return np.real(np.array(values)) / base


small = relative_rates(r0, 1e-4 * r0)
V0 = area_rate / (2 * np.pi * r0)
assert abs(small[0] / (-12 * V0 / r0 ** 2) - 1) < 0.01
assert abs(small[2] / (-60 / r0 ** 3) - 1) < 0.01
assert abs(small[3] / (-240 / r0 ** 4) - 1) < 0.01


def path_integral(count):
    x, weight = np.polynomial.legendre.leggauss(count)
    total, inverse8 = np.zeros(4), 0.0
    for node, wt in zip(x, weight):
        r = radius_for_area(A0 + (A_end - A0) * (node + 1) / 2, m)
        total += wt * t_end / 2 * relative_rates(r, m * r ** 3)
        inverse8 += wt / 2 * np.mean(np.abs(outline(r, m * r ** 3)[0]) ** -8.)
    return total, inverse8


change, mean_inverse8 = path_integral(16)
assert np.allclose(change, path_integral(10)[0], rtol=1e-5)
attach_length = hop
attach_change = attach_length * change[0]
direction_change = attach_length * change[1]
eq_coverage_limit = 0.1 / abs(D * capillary_length * change[2])
formation_limit = -kT * np.log(eq_coverage_limit)
edge_prefactor = hop_rate * hop * Omega * capillary_length
edge_limit = kT * np.log(edge_prefactor * abs(change[3]) / 0.1)
deposition_change = np.exp(-layer_rate * t_end) - 1

# Neighbours on a square lattice act as equal logarithmic sinks.
# The tips point at the nearest ones; the sign depends on this orientation.
side = np.arange(-20, 21)
sites = (side[:, None] + 1j * side[None, :]).ravel()
sites = sites[np.abs(sites) > 0]
lattice_sum = np.sum(sites ** -4.0).real
ring = 0.2 * np.exp(2j * np.pi * np.arange(64) / 64)
log_field = np.sum(np.log(np.abs(ring[:, None] - sites)), axis=1)
harmonic4 = 2 * np.mean(log_field * np.real((ring / 0.2) ** 4))
assert abs(harmonic4 / (-lattice_sum / 4 * 0.2 ** 4) - 1) < 1e-3
spacing = np.sqrt(np.pi) * capture
neighbour_change = ((A_end - A0) * lattice_sum
                    / (np.pi * spacing ** 4)) / (-m)

# Independent arrivals, each adding -Omega*z**(-4)/pi to M_4.
arrivals = int(round((A_end - A0) / Omega))
noise = Omega / np.pi * np.sqrt(arrivals * mean_inverse8) / m
rng = np.random.default_rng(7)
area_table = np.linspace(A0, A_end, 400)
r_table = np.array([radius_for_area(A, m) for A in area_table])
r_arrival = np.interp(np.linspace(A0, A_end, arrivals), area_table, r_table)
sums = []
for _ in range(100):
    wa = np.exp(2j * np.pi * rng.random(arrivals))
    za = r_arrival * wa + m * r_arrival ** 3 * np.conj(wa) ** 3
    sums.append(np.sum(1 / (za * za) ** 2) * Omega / np.pi / m)
sampled_noise = np.sqrt(np.mean(np.abs(sums) ** 2))
assert abs(sampled_noise / noise - 1) < 0.3

print("Example, rough TiN(001) inputs")
show("temperature", T, "K")
show("thermal energy kT", kT, "eV")
show("lattice constant", lattice, "nm")
show("area per formula unit", Omega, "nm^2")
show("hop length", hop, "nm")
show("hop attempt rate", hop_rate, "1/s")
show("effective diffusion barrier", barrier, "eV")
show("adatom diffusivity", D, "nm^2/s")
show("step energy", step_energy, "eV/nm")
show("capillary length", capillary_length, "nm")
show("deposition", layer_rate, "layers/s")
show("capture radius", capture, "nm")
show("r at start", r0, "nm")
show("a at start", a0, "nm")
show("area growth rate", area_rate, "nm^2/s")
show("same area rate", area_rate * 100, "angstrom^2/s")
show("area at start", A0, "nm^2")
show("area at half cusp time", A_end, "nm^2")
show("area at cusp", A_cusp, "nm^2")
show("r at cusp", r_cusp, "nm")
show("cusp time", t_cusp, "s")
show("half cusp time", t_end, "s")
show("r at half cusp time", r_end, "nm")
show("a at half cusp time", m * r_end ** 3, "nm")
show("tip distance, start", r0 + a0, "nm")
show("tip distance, end", r_end + m * r_end ** 3, "nm")
show("valley distance, start", r0 - a0, "nm")
show("valley distance, end", r_end - m * r_end ** 3, "nm")
show("tip curvature radius, start", 1 / kappa_0[0], "nm")
show("tip curvature radius, end", 1 / kappa_end[0], "nm")
show("M_4 at start", M4_0, "nm^-2", ".8e")
show("M_4 at end", M4_end, "nm^-2", ".8e")
show("same M_4 at end", M4_end / 100, "angstrom^-2")
print("Neglected effects up to half cusp time (changes of M_4)")
show("attachment length = hop length", 100 * attach_change, "%", ".3g")
show("its full fourfold modulation (first-order estimate along the ideal path, sign not reliable)", 100 * direction_change, "%", ".3g")
show("nearby deposition", 100 * deposition_change, "%", ".3g")
show("square array of neighbours", 100 * neighbour_change, "%", ".2g")
show("arrival noise, rms modulus of the complex change", 100 * noise, "%", ".3g")
show("quasi-static parameter V*r/D", area_rate / (2 * np.pi * D), "", ".3g")
show("share of capture area covered by the island", 100 * A_end / (np.pi * capture ** 2),
     "%", ".3g")
show("adatom formation energy for 10% by tension (first-order estimate)", formation_limit,
     "eV", ".3g")
show("edge transport energy for a formal first-order 10% by edge diffusion (outside its valid range, actual loss much larger)", edge_limit,
     "eV", ".3g")
print("done: every assertion held")
```

Running it gives:

```
Dimensionless test, irregular island
area at start: 3.145
area at end: 4.4031
|M_1| at start: 0.0200000
|M_1| at end: 0.0200000
|M_2| at start: 0.0298129
|M_2| at end: 0.0298129
|M_3| at start: 0.0298081
|M_3| at end: 0.0298081
largest drift of M_1 to M_6: 2.8e-13
inside moment of z^2, start: 0.030728
inside moment of z^2, end: 0.059901
rate error, uneven far field: 5.2e-11
rate error, deposition: 5.7e-12
rate error, line tension: 5.8e-12
fourfold solution, radius error: 5.2e-10
Example, rough TiN(001) inputs
temperature: 1000 K
thermal energy kT: 0.086173 eV
lattice constant: 0.42 nm
area per formula unit: 0.0882 nm^2
hop length: 0.29698 nm
hop attempt rate: 1e+13 1/s
effective diffusion barrier: 1 eV
adatom diffusivity: 2.012e+06 nm^2/s
step energy: 2 eV/nm
capillary length: 2.047 nm
deposition: 0.1 layers/s
capture radius: 500 nm
r at start: 50 nm
a at start: 5 nm
area growth rate: 78540 nm^2/s
same area rate: 7.854e+06 angstrom^2/s
area at start: 7618.4 nm^2
area at half cusp time: 12536 nm^2
area at cusp: 17453 nm^2
r at cusp: 91.287 nm
cusp time: 0.12522 s
half cusp time: 0.062611 s
r at half cusp time: 66.324 nm
a at half cusp time: 11.67 nm
tip distance, start: 55 nm
tip distance, end: 77.994 nm
valley distance, start: 45 nm
valley distance, end: 54.654 nm
tip curvature radius, start: 12.895 nm
tip curvature radius, end: 5.7225 nm
M_4 at start: -4.00000000e-05 nm^-2
M_4 at end: -4.00000000e-05 nm^-2
same M_4 at end: -4e-07 angstrom^-2
Neglected effects up to half cusp time (changes of M_4)
attachment length = hop length: -1.14 %
its full fourfold modulation (first-order estimate along the ideal path, sign not reliable): -0.451 %
nearby deposition: -0.624 %
square array of neighbours: -0.02 %
arrival noise, rms modulus of the complex change: 1.83 %
quasi-static parameter V*r/D: 0.00621
share of capture area covered by the island: 1.6 %
adatom formation energy for 10% by tension (first-order estimate): 0.543 eV
edge transport energy for a formal first-order 10% by edge diffusion (outside its valid range, actual loss much larger): 1.24 eV
done: every assertion held
```
